# Maximum Curvature of a Free Bilayer with Equal Moduli

A free germanium membrane 40 nm thick carries a germanium–tin film whose natural in-plane length is 0.3 % greater. In linear plate theory a 20 nm film bends the pair to a curvature of 66.7 mm⁻¹. A 40 nm film contains twice as much mismatched material, yet it gives only 56.3 mm⁻¹. Substrate thickness and mismatch are the same in both cases. Why does more film bend the membrane less, and where is the turning point?

## Equilibrium of the bilayer

Let the substrate have thickness \(h_s\), the film thickness \(h_f\), and the plate total thickness \(h=h_s+h_f\). The mismatch \(e_m\) is the fraction by which the film, if detached, would be longer than the substrate in every in-plane direction. We take \(e_m>0\); reversing its sign reverses all strains and the curvature. The film is coherent: no dislocations or slip relieve the mismatch.

Both layers have the same biaxial modulus \(M\), the ratio of stress to strain under equal stretching along two in-plane axes with the faces free. For a cubic (001) layer, zero normal stress requires \(C_{12}\,2e+C_{11}e_{zz}=0\), so \(e_{zz}=-2C_{12}e/C_{11}\) and

\[
M=\frac{(C_{11}+C_{12})e+C_{12}e_{zz}}{e}=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .\tag{1}
\]

Let \(z\) run upward from the bottom of the substrate. For a thin plate with small deflection, straight normals stay straight and normal to the mid-plane, so the in-plane strain is linear in \(z\). As long as the plate bends spherically, it is the same in all in-plane directions:

\[
e(z)=e_0+k\left(z-\frac h2\right).\tag{2}
\]

Here \(e_0\) is the mid-plane strain, measured from the free substrate. Positive \(k\) stretches the upper part more than the lower, so the film side is convex. The stress is \(Me\) in the substrate and \(M(e-e_m)\) in the film.

No outside force acts, so the stress integrated over the thickness vanishes. The term in \(k\) is odd about the mid-plane and drops out:

\[
M(e_0h-e_mh_f)=0\quad\Rightarrow\quad e_0=e_m\frac{h_f}{h}.\tag{3}
\]

The moment about the mid-plane also vanishes. Now the term in \(e_0\) drops out, and

\[
k\int_0^h\left(z-\frac h2\right)^2dz
=e_m\int_{h_s}^{h}\left(z-\frac h2\right)dz .\tag{4}
\]

The left integral is \(h^3/12\). The right one is the film thickness times the distance of the film's centre from the mid-plane, \((h_s+h)/2-h/2=h_s/2\). Hence

\[
k\,\frac{h^3}{12}=\frac{e_mh_fh_s}{2},\qquad
k=\frac{6e_mh_fh_s}{(h_f+h_s)^3}.\tag{5}
\]

The modulus has cancelled. At fixed \(h_s\) the misfit moment grows as \(h_f\), while the bending stiffness grows as \(h^3\). The first effect wins for thin films and the second for thick ones.

Equation (5) is symmetric under exchange of the two thicknesses. For \(h_f\ll h_s\) it becomes Stoney's formula, \(k\simeq6e_mh_f/h_s^2\). For \(h_f\gg h_s\) it becomes \(k\simeq6e_mh_s/h_f^2\): the original substrate then acts as a thin strained layer on a thick film.

## The maximum

Differentiate (5) at fixed \(h_s\) and \(e_m\):

\[
\frac{dk}{dh_f}=6e_mh_s\left(\frac1{h^3}-\frac{3h_f}{h^4}\right)
=\frac{6e_mh_s(h_s-2h_f)}{h^4}.\tag{6}
\]

The derivative is positive below \(h_f=h_s/2\) and negative above it. There is therefore one maximum:

\[
h_f=\frac{h_s}{2},\qquad
k_{\max}=\frac{6e_m(h_s^2/2)}{(3h_s/2)^3}=\frac{8e_m}{9h_s}.\tag{7}
\]

The same result follows without calculus. Put \(u=h_s/h\), so that \(h_f/h=1-u\) and \(1/h=u/h_s\). Then \(k=(6e_m/h_s)u^2(1-u)\), and multiplying out confirms that

\[
\frac4{27}-u^2(1-u)=\left(u-\frac23\right)^2\left(u+\frac13\right)\ge0 .\tag{8}
\]

Equality requires \(u=2/3\), which is again \(h_f=h_s/2\).

What is held fixed matters. If the total thickness \(h\) is fixed instead, (5) reads \(k=6e_mh_f(h-h_f)/h^3\). The product is largest at \(h_f=h/2\), so equal layers are best and \(k=3e_m/(2h)\). For \(h=60\) nm and \(e_m=0.003\) this gives 75 mm⁻¹ with two 30 nm layers, against 66.7 mm⁻¹ when the same total is divided into 40 and 20 nm. There is no conflict: the first design uses a thinner substrate.

## Why the top face decides

The elastic strain at the top of the film follows from (2), (3) and (5):

\[
e_{\rm top}=e_0+\frac{kh}{2}-e_m
=e_m\left(\frac{h_f}{h}+\frac{3h_fh_s}{h^2}-1\right).\tag{9}
\]

Since \(h_f/h-1=-h_s/h\), this is

\[
e_{\rm top}=\frac{e_mh_s}{h^2}(3h_f-h)
=\frac{e_mh_s(2h_f-h_s)}{h^2}.\tag{10}
\]

Comparison with (6) gives

\[
\frac{dk}{dh_f}=-\frac{6e_{\rm top}}{h^2}.\tag{11}
\]

This has a direct mechanical meaning. Add a film layer of thickness \(\delta\) to the bent plate. If the plate did not respond, the layer would carry the force per width \(Me_{\rm top}\delta\), at a distance \(h/2\) from the mid-plane. Balancing its moment against the stiffness \(Mh^3/12\) gives a curvature change \(-6e_{\rm top}\delta/h^2\), which is (11).

For a thin film the top face is compressed. A new layer pushes outward there and increases the convex bending. Once the film is thicker than \(h_s/2\), bending has stretched the top face beyond the film's natural length. A new layer then pulls inward and flattens the plate. At the maximum the top face is stress-free, and a further thin layer fits the bent surface without exerting a moment.

## Unequal moduli

The argument carries over to a film of modulus \(M_f=nM_s\). The force of an added layer then acts at a distance from the stiffness-weighted centre of the plate. That centre lies below the top face, so the distance is positive and the curvature is stationary when \(e_{\rm top}=0\).

To locate this point, measure depth \(t=h-z\) from the top. With a stress-free top the total strain is \(e=e_m-kt\). The stress is \(-nM_skt\) in the film and \(M_s(e_m-kt)\) in the substrate. Set \(m=h_f/h_s\) and measure lengths in units of \(h_s\), so that the substrate occupies \(m<t<1+m\). Zero force gives

\[
-\frac{nkm^2}{2}+e_m-\frac{k(1+2m)}{2}=0
\;\Rightarrow\; e_m=\frac k2(nm^2+1+2m),\tag{12}
\]

and zero moment about the top face gives

\[
-\frac{nkm^3}{3}+\frac{e_m(1+2m)}{2}-\frac{k(1+3m+3m^2)}{3}=0.\tag{13}
\]

Insert (12) into (13) and multiply by \(12/k\):

\[
3(nm^2+1+2m)(1+2m)=4nm^3+4+12m+12m^2 .
\]

The left side is \(3nm^2+6nm^3+3+12m+12m^2\). The terms in \(m\) and \(m^2\) without \(n\) cancel, leaving

\[
n\,m^2(3+2m)=1.\tag{14}
\]

The left side rises steadily with \(m\), so there is one positive root. The curvature vanishes for very thin and very thick films, so the root is a maximum. For \(n=1\) it is \(m=1/2\). A film half as stiff as the substrate has its optimum at \(m=0.678\), and a film twice as stiff at \(m=0.366\). Direct maximization of the curvature gave these same two ratios. The factor one half thus belongs to equal moduli, while the stress-free top face does not depend on that condition.

## A germanium–tin film on a germanium membrane

Take \(h_s=40\) nm, \(e_m=0.003\) and a disc of radius \(R=500\) nm. With rough lattice constants of 0.566 nm for Ge and 0.649 nm for α-Sn, linear interpolation gives a tin fraction \(0.003\times0.566/(0.649-0.566)\approx2\,\%\). Rough Ge constants \(C_{11}=129\) GPa and \(C_{12}=48\) GPa in (1) give

\[
M=129+48-\frac{2\times48^2}{129}\approx141\ \text{GPa}.
\]

From (7), the best film is 20 nm thick, and

\[
k_{\max}=\frac{8\times0.003}{9\times40\ \text{nm}}
=6.67\times10^{-5}\ \text{nm}^{-1}=66.7\ \text{mm}^{-1},
\]

a radius of curvature of 15 μm. Other thicknesses on the same substrate compare as follows.

| Film (nm) | \(k\) (mm⁻¹) | \(e_{\rm top}\) (%) | Stoney/\(k\) |
|---|---|---|---|
| 5 | 39.5 | −0.178 | 1.42 |
| 10 | 57.6 | −0.096 | 1.95 |
| 20 | 66.7 | 0 | 3.38 |
| 40 | 56.3 | +0.075 | 8.00 |

The top strain changes sign at the maximum, as (11) requires. The last column is \((1+m)^3\), the ratio of Stoney's formula to (5). Stoney's formula has no maximum because it keeps the bending stiffness of the bare substrate, however thick the film becomes.

At the optimum \(e_0=e_m/3\) and \(kh/2=2e_m/3\). The strain at the substrate bottom is therefore \(-e_m/3\). The interface lies \(h_s-h/2=h_s/4\) above the mid-plane, so its strain is \(e_m/3+2e_m/9=5e_m/9\). On the film side the elastic strain there is \(5e_m/9-e_m=-4e_m/9\). Multiplication by \(M\) gives −0.141 GPa at the bottom, +0.235 GPa on the substrate side of the interface, −0.188 GPa on the film side, and zero at the top. The mean stresses balance: \(0.047\times40\) in the substrate against \(-0.094\times20\) in the film, in GPa nm.

The peak is broad. Dividing (5) by (7) gives

\[
g(m)=\frac{k}{k_{\max}}=\frac{27}{4}\frac{m}{(1+m)^3}.\tag{15}
\]

At \(m=1/2\), \(g=1\) and \(g'=0\), so there the second and third derivatives of \(g\) equal those of \(\ln g\): \(-1/m^2+3/(1+m)^2=-8/3\) and \(2/m^3-6/(1+m)^3=128/9\). Thus

\[
g\simeq1-\frac43\left(m-\frac12\right)^2+\frac{64}{27}\left(m-\frac12\right)^3 .\tag{16}
\]

The positive cubic term makes the fall slower on the thick side. From (15), films between 11.2 and 34.6 nm keep at least 90 % of the maximum curvature.

## How large may the disc be?

A spherical cap cannot be formed from a flat sheet without stretching it. Linear theory neglects this cost. To size it, treat the plate as isotropic with Young's modulus \(E\) and Poisson ratio \(\nu\), equal in both layers. Let \(a\) and \(b\) be the principal curvatures, taken as uniform over the disc, and \(K=ab\). The in-plane strains contain the slope terms \(w_x^2/2\), \(w_y^2/2\) and \(w_xw_y\) of the deflection \(w\). Eliminating the in-plane displacements gives

\[
e_{xx,yy}+e_{yy,xx}-\gamma_{xy,xy}=w_{xy}^2-w_{xx}w_{yy}=-K.\tag{17}
\]

Write the additional membrane stresses through a stress function \(\phi\). Hooke's law turns (17) into \(\nabla^4\phi=-EK\). At a free edge \(\phi\) and its normal derivative can be set to zero. Since \(\nabla^4r^4=64\), the solution is \(\phi=-EK(R^2-r^2)^2/64\).

The energy density is \((\nabla^2\phi)^2/2E\) plus a multiple of \(\phi_{xx}\phi_{yy}-\phi_{xy}^2\), which integrates to zero under these edge conditions. Two integrations by parts give \(\int(\nabla^2\phi)^2dA=\int\phi\nabla^4\phi\,dA\), and \(\int(R^2-r^2)^2dA=\pi R^6/3\). The stretching energy per area is therefore

\[
U_s=\frac{h}{\pi R^2}\,\frac{1}{2E}\,\frac{E^2K^2}{64}\,\frac{\pi R^6}{3}
=\frac{EhK^2R^4}{384}.\tag{18}
\]

Because the stiffness is uniform through the thickness, stretching and bending about the mid-plane do not mix. With \(D=Eh^3/[12(1-\nu^2)]\) the bending energy per area is, up to a constant,

\[
U_b=\frac D2\left[(a-k)^2+(b-k)^2+2\nu(a-k)(b-k)\right].\tag{19}
\]

For a spherical cap set \(a=b=pk\). The energy is \(D(1+\nu)k^2(p-1)^2+Ehk^4p^4R^4/384\). Setting its derivative with respect to \(p\) to zero and dividing by \(2D(1+\nu)k^2=Eh^3k^2/[6(1-\nu)]\) gives

\[
p+\frac{(1-\nu)R^4k^2}{16h^2}\,p^3=1.\tag{20}
\]

For the optimum bilayer \(R^2k=16.7\) nm and \(h=60\) nm. With \(\nu=0.271\), the Ge value along [100], the coefficient of \(p^3\) is 0.0035, and the curvature falls by 0.35 %. The [110] value, \(\nu=0.026\), gives 0.46 %. These figures describe the average over the disc. A real plate does not keep its curvature uniform, and its centre flattens more, though here still by less than 1 %. The edge deflection \(kR^2/2=8.3\) nm is small beside the thickness, which is why the loss is small.

A larger disc can save stretching energy by bending more about one axis than the other. Put \(a=pk+d\) and \(b=pk-d\), so that \(K=p^2k^2-d^2\). The terms in \(d^2\) are

\[
\left[D(1-\nu)-\frac{EhR^4p^2k^2}{192}\right]d^2.\tag{21}
\]

The sphere becomes unstable when the bracket vanishes, at \(p^2k^2=16h^2/[(1+\nu)R^4]\). Inserting this into (20) gives \(p[1+(1-\nu)/(1+\nu)]=1\), or \(p=(1+\nu)/2\). Hence

\[
R_c^2=\frac{8h}{k(1+\nu)^{3/2}}.\tag{22}
\]

For the optimum bilayer \(R_c\) is 2.2 μm with \(\nu=0.271\) and 2.6 μm with \(\nu=0.026\). For germanium the first is the relevant one: a cubic (001) plate gives way along the \(\langle100\rangle\) axes, where the resistance to unequal curvature is set by \(C_{11}-C_{12}\), and with a rough \(C_{44}=67\) GPa its threshold is also 2.2 μm. The numerical check used the first value. Numerical minimization of the energy over both curvatures gave equal values at \(0.9R_c\) and clearly different ones at \(1.1R_c\). With \(\nu=0.271\) this uniform-curvature estimate puts the curvature at \(R_c\) at only 0.64 of the value in (5), so (5) needs a disc well below this size. A plate free to vary its curvature loses its axial symmetry at nearly the same radius, 2.3 μm, but by then it is no longer spherical: its curvature is about 0.41 of (5) at the centre and 0.71 on average. Beyond this radius it bends more about one axis than the other.

Edges are a separate matter, since (2) fails near them. A finite-element solution of linear isotropic elasticity for the 500 nm disc, without assumption (2), gave 66.67 mm⁻¹ at the centre and a best film of 20.0 nm. At this radius the edges do not alter the central result to the digits shown.

## Comparison with real membranes

Released semiconductor membranes can be made by etching away the layer beneath them. The example represents a small, dilute GeSn/Ge disc. Its tin content is low compared with the roughly 10 % of interest for light emission, and its diameter is small.

- **Modulus.** Interpolation with rough α-Sn constants of 69 and 29 GPa gives \(n=0.990\), which moves the best film to 20.09 nm.
- **Cooling.** With rough expansion coefficients of 5.9 and 4.7 × 10⁻⁶ K⁻¹ for Ge and Sn, cooling by 300 K changes the mismatch by about 0.25 % of its value.
- **Surface stress.** A difference \(\Delta f\) between the faces exerts a moment \(\Delta f\,h/2\) and adds a curvature \(6\Delta f/(Mh^2)\). An assumed 0.1 N/m gives 1.8 % of \(k_{\max}\) and, if it aids the bending, moves the best film to 19.65 nm. Oxidized or contaminated faces may differ by more, and the added curvature grows in proportion. A difference of 1 N/m would move the best film to 16.7 or 23.8 nm, depending on its sign.
- **Dislocations.** If a thick carrier holds the membrane at its natural in-plane length during growth, the film bears the full mismatch. A Matthews–Blakeslee balance of misfit force against dislocation line tension, with a Burgers length of 0.40 nm, puts the coherent limit near 44 nm. This is a rough estimate: other common choices of the core term and the shear modulus give about 35 to 65 nm. The 20 nm film lies well below it, but the 40 nm film in the comparison is too close to it to be sure of staying coherent. More tin lowers the limit.

Of the effects sized here, the assumed surface stress moves the optimum most, though by less than 2 % of the film thickness. For wide membranes large deflection matters more. It first moves the optimum to thicker films, because at a given curvature the ratio of stretching to bending energy falls as \(1/h^2\). At \(R=1\) μm the best film is about 21 nm for the average curvature and 22 nm for the curvature at the centre. Near the limit (22) the axial symmetry is lost as well. The rule \(h_f=h_s/2\) therefore applies to small, coherent, nearly equal-modulus bilayers with free edges and nearly equal surface stress on the two faces, when the substrate thickness is fixed in advance.

## Values computed for the example and the checks

```
substrate thickness: 40 nm; disc radius: 500 nm
mismatch: 0.30 %; Sn fraction: 2.0 %
rough Ge C11, C12, C44: 129, 48, 67 GPa
rough alpha-Sn C11, C12: 69, 29 GPa
rough lattice constants Ge, Sn: 0.566, 0.649 nm
Ge biaxial modulus: 141.3 GPa
Poisson ratio along [100], [110]: 0.271, 0.026
film 5 nm: curvature 39.51 1/mm, radius 25.31 um
  top elastic strain -0.1778 %, Stoney/plate 1.424
film 10 nm: curvature 57.60 1/mm, radius 17.36 um
  top elastic strain -0.0960 %, Stoney/plate 1.953
film 20 nm: curvature 66.67 1/mm, radius 15.00 um
  top elastic strain 0.0000 %, Stoney/plate 3.375
film 40 nm: curvature 56.25 1/mm, radius 17.78 um
  top elastic strain 0.0750 %, Stoney/plate 8.000
best film thickness: 20.000 nm; ratio 0.5000
maximum curvature: 66.67 1/mm
film range above 90 % of peak: 11.16 to 34.61 nm
stress at substrate bottom: -0.141 GPa
stress at interface, substrate side: 0.235 GPa
stress at interface, film side: -0.188 GPa
stress at film top: 0.000 GPa (magnitude)
fixed total 60 nm: best film 30.00 nm, curvature 75.00 1/mm
film/substrate modulus 0.5: best thickness ratio 0.6777
film/substrate modulus 2.0: best thickness ratio 0.3660
finite-element centre curvature: 66.67 1/mm
finite-element best film: 20.00 nm
edge deflection of disc: 8.33 nm
large-deflection loss, [100] Poisson: 0.35 %
large-deflection loss, [110] Poisson: 0.46 %
disc radius where spherical shape fails: 2.24 um
GeSn/Ge modulus ratio: 0.9902; best film 20.09 nm
rough expansion Ge, Sn: 5.9, 4.7 1e-6/K; cooling 300 K
thermal mismatch / lattice mismatch: 0.25 %
assumed surface-stress difference: 0.1 N/m
surface curvature / peak: 1.77 %
best film with aiding surface stress: 19.65 nm
Burgers length: 0.40 nm; critical film: 44.4 nm
```
